# Transfer-matrix averages of diffraction from randomly stacked silicon carbide

## Three widths from one fault density

A model 4H-SiC layer of 400 bilayers, in which each new bilayer breaks the 4H stacking rule with probability 0.05, gives, averaged over its random stackings, diffraction lines of unequal width on one reciprocal-lattice rod. Three of them have full widths at half maximum of 0.66, 0.44 and 0.23 nm⁻¹. The thickness and the fault density are the same for all three, yet the widths differ almost threefold. A finite thickness alone would broaden all the lines equally. The difference comes from how a fault of this kind, which shifts the crystal both sideways and along the axis, changes the phase of the waves scattered beyond it, and it can be computed without generating a single crystal.

## Model and correlation sum

Number the Si–C bilayers $m=0,\dots,N-1$, with spacing $d$, in-plane lattice constant $a$ and in-plane axes $\mathbf a_1,\mathbf a_2$ at 120°. Bilayer $m$ has lateral position $x_m\mathbf t$, where $\mathbf t=(\mathbf a_1+2\mathbf a_2)/3$ and $x_m$ counts modulo 3, the values 0, 1, 2 being the letters A, B, C. Close packing forbids repeated letters, so each step $s_m=x_m-x_{m-1}$ is $+1$ or $-1$.

For spherical atoms on ideal sites, all bilayers scatter alike. Carbon sits directly above silicon at height $3d/4$. For ideal tetrahedra $d^2=2a^2/3$, and this bond has squared length $9d^2/16=3a^2/8$. A silicon atom of the next bilayer is displaced from the carbon by $a/\sqrt3$ sideways and $d/4$ upwards, which gives $a^2/3+a^2/24=3a^2/8$ for either sign of the step. Both stackings therefore complete the tetrahedron, and every bilayer has the form factor

$$F(l)=f_{\rm Si}+f_{\rm C}\,e^{2\pi i(3l/4)} .$$

Here $l$ is counted per bilayer: the scattering vector has axial component $2\pi l/d$.

On the rod $(h,k)$ a step $\mathbf t$ gives the phase $2\pi(h+2k)/3$, equal to $2\pi(h-k)/3$ up to a multiple of $2\pi$. Take $h-k\equiv1$ (mod 3) and define $\omega=e^{2\pi i/3}$, $z=e^{2\pi il}$. For $h-k\equiv2$, $\omega$ is replaced by $\omega^*$; for $h-k\equiv0$ the stacking is invisible. In the kinematic approximation (single scattering), with faults extending across the whole coherent area,

$$A=F\sum_{m=0}^{N-1}\omega^{x_m}z^m,\qquad
|A|^2=|F|^2\sum_{m,m'}\omega^{x_m-x_{m'}}z^{m-m'} .$$

Suppose the steps are statistically stationary. The mean of $\omega^{x_{m+n}-x_m}$ then depends on $n$ alone; call it $Q(n)$. The diagonal terms give $N$. There are $N-n$ pairs with $m-m'=n>0$, and the reversed pairs give the complex conjugates. Hence

$$I_N=\langle|A|^2\rangle=|F|^2\Big[N+2\,{\rm Re}\sum_{n=1}^{N-1}(N-n)z^nQ(n)\Big].\tag{1}$$

This is the layer correlation sum. It gives the mean over an ensemble, not the pattern of one crystal.

## The transfer matrix

Let the next step depend on the last few steps, which form the state of a Markov chain. Let $P_{ab}$ be the probability of passing from state $a$ to state $b$, $s_b$ the newest step in $b$, $\pi$ the stationary row vector and $\mathbf 1$ the column of ones. Since $x_{m+n}-x_m$ is the sum of the $n$ intervening steps, a path contributes the product of its factors $P_{ab}\,\omega^{s_b}$. Summing over paths is matrix multiplication:

$$Q(n)=\pi W^n\mathbf 1,\qquad W_{ab}=P_{ab}\,\omega^{s_b}.\tag{2}$$

Set $M=zW$. Each power $M^n$ with weight $N-n$ occurs in $N-n$ of the partial sums $\sum_{n<k}M^n$, $k=1,\dots,N$. Therefore

$$G=\sum_{n=0}^{N-1}(N-n)M^n=\sum_{k=1}^{N}(1-M^k)(1-M)^{-1}
=\frac{N}{1-M}-\frac{M(1-M^N)}{(1-M)^2},$$

where the fractions denote inverses, which commute with $M$. The $n=0$ term of $G$ is $N$, so (1) becomes $I_N=|F|^2[2\,{\rm Re}\,\pi G\mathbf 1-N]$.

## Algorithm and rounding error

The closed form fails where it matters most. At a Bragg line of a perfect crystal, $1-M$ is singular. Near it, let $\delta=1-z\lambda$ be small for an eigenvalue $\lambda$ of $W$, with $N|\delta|\ll1$. The two terms of $G$ are each about $N/\delta$, while their difference is about $N^2/2$. With unit roundoff $u$, forming $1-(1-\delta)^N$ leaves an absolute error of order $u$ or more. Division by $\delta^2$ makes this $u/|\delta|^2$, or $2u/(N|\delta|)^2$ relative to the result. That is the best case, with $M^N$ correctly rounded; if $M^N$ is formed by repeated multiplication its error can grow to order $Nu$, and the estimate grows by up to a factor $N$.

A recursion avoids the division. Starting from $v=U=0$, repeat $N$ times

$$v\leftarrow Mv+\mathbf 1,\qquad U\leftarrow U+v .$$

After $k$ repetitions $v=\sum_{n<k}M^n\mathbf 1$, and the sum of these vectors is $U=G\mathbf 1$. Substituting the new $v$ into the second rule gives one linear map,

$$\begin{pmatrix}U\\v\\1\end{pmatrix}\leftarrow
\begin{pmatrix}1&M&\mathbf 1\\0&M&\mathbf 1\\0&0&1\end{pmatrix}
\begin{pmatrix}U\\v\\1\end{pmatrix},$$

whose $N$th power follows by repeated squaring. For $S$ states and dense matrices the cost per value of $l$ is of order $(2S+1)^3\log N$.

The moduli in each row of $M$ sum to 1, so the components of $v$ grow no faster than $N$ and those of $U$ no faster than $N(N+1)/2$. A relative error of order $u$ in $M$ can grow to order $nu$ in $M^n$. Summed with the weights $N-n$, it gives an error in $U$ of at most order $uN^3$, or $uN$ relative to a Bragg peak of order $N^2$. Unlike the error of the closed form, this does not grow without limit as $\delta\to0$.

A test of (1) and (2) used ten-layer crystals and a two-step memory, with a different random probability for each of the four histories. Summing the intensities of all 2048 weighted paths at four values of $l$ reproduced the matrix result within $2.0\times10^{-14}$.

## Thick crystals

If all eigenvalues of $W$ lie inside the unit circle, $M^N\to0$ and the first term of $G$ dominates. Using $\pi\mathbf 1=1$,

$$\frac{I_N}{N|F|^2}\to 2\,{\rm Re}\,\pi(1-M)^{-1}\mathbf 1-1
={\rm Re}\,\pi(1+M)(1-M)^{-1}\mathbf 1.\tag{3}$$

The leading thickness correction is $-(2/N)\,{\rm Re}\,\pi M(1-M)^{-2}\mathbf 1$. Consider a line dominated by one eigenvalue of modulus $r$ with real weight $w$. At its centre $z\lambda=r$, the limit is $w(1+r)/(1-r)$ and the correction is $-2wr/[N(1-r)^2]$. Their ratio is

$$\frac{\Delta I}{I}\simeq-\frac{2r}{N(1-r^2)} .\tag{4}$$

## The perfect-polytype limit

Let the steps repeat with period $p$ and net step $\Sigma$ per period, so that $x_{m+p}=x_m+\Sigma$. Put $\theta=2\pi\Sigma/(3p)$. The function $g_m=\omega^{x_m}e^{-i\theta m}$ has period $p$, because one period multiplies it by $\omega^\Sigma e^{-i\theta p}=1$. Expand it as

$$g_m=\sum_{j=0}^{p-1}c_je^{2\pi ijm/p},\qquad
c_j=\frac1p\sum_{m=0}^{p-1}\omega^{x_m}\lambda_j^{-m},\qquad
\lambda_j=e^{i(\theta+2\pi j/p)} .$$

The stationary chain starts at each point of the cycle with probability $1/p$. Orthogonality of the Fourier factors then gives

$$Q(n)=\frac{e^{i\theta n}}p\sum_m g_{m+n}g_m^*=\sum_jw_j\lambda_j^n,\qquad w_j=|c_j|^2 .$$

Inserting this in (1) and undoing the pair sum for each $j$,

$$\frac{I_N}{|F|^2}=\sum_jw_j\Big|\sum_{m=0}^{N-1}(z\lambda_j)^m\Big|^2
=\sum_jw_j\frac{\sin^2(N\varphi_j/2)}{\sin^2(\varphi_j/2)},\tag{5}$$

with $z\lambda_j=e^{i\varphi_j}$. This is ordinary Bragg diffraction: lines at $z\lambda_j=1$, weighted by the squared structure factor per layer. The same peak function serves every $j$, which is why thickness alone broadens all lines equally. When $N$ is a multiple of $p$, the other terms vanish at a line and the height is $N^2w_j$. Divided by $N$, each peak function has unit area per period of $l$ and narrows as $N$ grows, so it tends to a delta function.

For 4H the steps $++--$ give positions $0,1,2,1$. With $1+\omega+\omega^2=0$, the sums $\sum_m\omega^{x_m}z^m$ are

- $l=0$: $1+2\omega+\omega^2=\omega$, so $w=1/16$;
- $l=1/4$: $1+i\omega-\omega^2-i\omega=1-\omega^2$, so $w=3/16$;
- $l=1/2$: $1-2\omega+\omega^2=-3\omega$, so $w=9/16$.

The line at $3/4$, equivalent to $-1/4$ in the stacking factor, again has $3/16$. For 3C, $p=\Sigma=1$, and a single line of weight 1 remains at $l=2/3$. In tests on 2H, 3C, 4H, 6H and 15R, with crystals of 40 repeats of the letter sequence, $I_N/(N^2|F|^2)$ from the matrices agreed with explicit letter sums within $10^{-8}$.

## Faulted 4H: the complete spectrum

The 4H rule is $s_{m+1}=-s_{m-1}$. Let it hold with probability $1-\varepsilon$; otherwise $s_{m+1}=+s_{m-1}$. A state $(b,c)$ can be reached from $(+,b)$ and $(-,b)$, with probabilities that sum to 1, so all four states are equally likely in the stationary chain. Even and odd steps then form two independent chains, each with the matrix

$$V=\begin{pmatrix}\varepsilon\omega&(1-\varepsilon)\omega^*\\(1-\varepsilon)\omega&\varepsilon\omega^*\end{pmatrix},\qquad
{\rm tr}\,V=-\varepsilon,\quad\det V=\varepsilon^2-(1-\varepsilon)^2=2\varepsilon-1 .$$

Its eigenvalues solve $v^2+\varepsilon v-(1-2\varepsilon)=0$:

$$v_\pm=\tfrac12\left[-\varepsilon\pm\sqrt{\varepsilon^2-8\varepsilon+4}\right].$$

Let $q_k$ be the mean phase factor of $k$ successive steps in one chain. Then $q_k=\alpha v_+^k+\beta v_-^k$, where $\alpha+\beta=q_0=1$ and $\alpha v_++\beta v_-=q_1=(\omega+\omega^*)/2=-1/2$. Of $2k$ consecutive steps each chain supplies $k$; of $2k+1$, one supplies $k$ and the other $k+1$. Independence gives

$$Q(2k)=q_k^2,\qquad Q(2k+1)=q_kq_{k+1}.$$

Write $\mu=\sqrt{1-2\varepsilon}$. The cross terms are $2\alpha\beta(v_+v_-)^k$ for even $n$ and $\alpha\beta(v_++v_-)(v_+v_-)^k$ for odd $n$. Since $v_+v_-=-\mu^2$ and $v_++v_-=-\varepsilon$, both cases are covered by

$$Q(n)=\alpha^2v_+^n+\beta^2v_-^n+\gamma(i\mu)^n+\gamma^*(-i\mu)^n,\quad
\gamma=\alpha\beta\Big(1+\frac{i\varepsilon}{2\mu}\Big).\tag{6}$$

For $0<\varepsilon<1/2$ the four bases are distinct with nonzero weights. By (2) each must be an eigenvalue of the $4\times4$ matrix $W$, so they are its whole spectrum.

For small $\varepsilon$ the square root is $2-2\varepsilon+O(\varepsilon^2)$. The moduli for the lines at $l=0,\pm1/4,1/2$ are therefore $1-3\varepsilon/2$, $1-\varepsilon$ and $1-\varepsilon/2$.

**Why the rates differ.** At $\varepsilon=0$, $W$ is unitary and its eigenvector components $R_a$ have equal moduli. First-order perturbation theory therefore averages, over the four states, the ratio of the faulted to the regular continuation. From $++$ the regular term is $\omega^*R_{+-}=\lambda R_{++}$ and the faulted one is $\omega R_{++}$: ratio $\omega/\lambda$. From $+-$ the fault leads to $\omega R_{-+}$. Two regular steps give $\lambda^2R_{+-}=\omega^*\omega R_{-+}=R_{-+}$, so the ratio to $\lambda R_{+-}$ is $\omega\lambda$. The mirror states give $\omega^*/\lambda$ and $\omega^*\lambda$. At a line $\lambda=e^{-2\pi il}$, and the mean ratio is

$$\tfrac14(\omega+\omega^*)(\lambda+\lambda^{-1})=-\tfrac12\cos2\pi l .$$

A fault replaces the regular continuation, of ratio 1, so the loss of correlation per layer is

$$\kappa=\varepsilon\left(1+\tfrac12\cos2\pi l\right)\qquad(\varepsilon\ll1).\tag{7}$$

A fault lengthens a block of equal steps from two to three or shortens it to one. It thus moves the following crystal sideways by a third of a period and along the axis by one bilayer. At $l=0$ the axial shift has no phase, and the sideways shifts leave a mean factor $-1/2$. At $l=1/2$ the axial shift reverses the sign, the mean factor is $+1/2$, and more correlation survives. The axial shift is essential. A slip (single Shockley) fault, common in real 4H-SiC, reverses one step and leaves the rest of the $++--$ pattern in place. The crystal then moves only sideways, the mean factor is $-1/2$ at every line, and $\kappa=3\varepsilon/2$ for all of them. With such faults at probability 0.05 per step, a layer of 400 bilayers has nearly equal widths, 0.66, 0.64 and 0.63 nm⁻¹.

**Line width.** A term with real weight $w$ contributes $w(1-r^2)/|1-re^{i\varphi}|^2$ to (3), and the denominator is $(1-r)^2+4r\sin^2(\varphi/2)$. It doubles from its minimum when $\sin(\varphi/2)=(1-r)/(2\sqrt r)$. Since $\varphi$ is $2\pi$ times the offset in $l$,

$$\Delta l=\frac2\pi\arcsin\frac{1-r}{2\sqrt r}\simeq\frac\kappa\pi .\tag{8}$$

For weak faulting in a thick crystal, $N\varepsilon\gg1$, the widths stand as 3:2:1; when $N\varepsilon$ is of order one or less, thickness dominates and they become nearly equal. At $\varepsilon=0.002$ the lines of (3) have $\pi\Delta l/\varepsilon=1.503$, 1.002 and 0.501.

**Complete disorder.** At $\varepsilon=1/2$ the steps are independent and $Q(n)=(-1/2)^n$. Equation (3) becomes

$$\frac{I_N}{N|F|^2}\to\frac{1-1/4}{|1+z/2|^2}=\frac3{5+4\cos2\pi l},$$

a single broad band between $1/3$ and 3. The quarter-order lines have vanished, as $\mu=0$ requires.

## The order of limits

At fixed $N$, (1) is a polynomial in $\varepsilon$ and goes smoothly to the Bragg result (5). If $N\to\infty$ first, the line heights in (3) diverge as $\varepsilon\to0$ and the widths vanish, while the line areas keep finite, nonzero limits. Over one period of $l$ the terms of (6) have areas $\alpha^2$, $\beta^2$ and, for each quarter-order line, $\alpha\beta$. At $\varepsilon=0$, $v_\pm=\pm1$ gives $\alpha=1/4$ and $\beta=3/4$, hence $1/16$, $9/16$ and $3/16$ again, concentrated in vanishing widths. Integrated over windows of $\pm1/8$ about each line, (3) missed these weights by at most $3.2\times10^{-5}$ at $\varepsilon=10^{-3}$ and $3.2\times10^{-6}$ at $10^{-4}$: an error proportional to $\varepsilon$.

A fault-free rule with more than one cycle can leave a mixture of polytypes in this limit. The analogous rule for 6H, $s_{m+1}=-s_{m-2}$, permits $+++---$, which uses six of the eight three-step states, but also $+-+-$, which uses the other two. If faults have the same probability after every history, they connect the cycles and keep all eight states equally likely, however rare they are. The limit is therefore three quarters 6H and one quarter 2H, not perfect 6H.

## Worked example and its errors

Take $a=0.308$ nm, $d=0.252$ nm and a wavelength of 0.154 nm, all rough typical values, with $N=400$ and $\varepsilon=0.05$. The layer is 101 nm thick, with a fault every $0.252/0.05=5.0$ nm on average.

The square root in $v_\pm$ is $\sqrt{3.6025}=1.8980$. The moduli for $l=0,1/4,1/2$ are $0.9240$, $\sqrt{0.9}=0.9487$ and $0.9740$. The correlation lengths $-d/\ln r$ are 3.2, 4.8 and 9.6 nm. For $l=1/2$, (8) gives $\Delta l=(2/\pi)(0.02599/1.9738)=0.0084$. The film's width is 0.0093, or 0.23 nm⁻¹ after multiplication by $2\pi/d$; finite thickness accounts for the extra 11%.

The height $I_N/(N|F|^2)$ at $l=1/2$ is 42.8 for an infinite crystal and 38.7 for the film, a fall of 9.5%. Equation (4) predicts $1.948/(400\times0.0513)=9.5\%$. A perfect film would reach $400\times9/16=225$.

The mean over 4000 random crystals at $l=1/2$ was $39.0\pm0.5$, consistent with the matrix value. Single crystals scattered about their mean by 83%. At this line a measured intensity approaches the ensemble mean to 1% only if it adds roughly $(0.83/0.01)^2\approx7000$ independent domains; the other two lines need more than 9000.

On the rod $(1,0)$, spherically averaged free-atom unrestricted Hartree–Fock densities, which omit electron correlation and bonding, give $|F|^2=187$, 137 and 55 electrons² at the three lines. Multiplied by the film heights, these give about 290, 930 and 2100 electrons² per bilayer. Resonant scattering by the inner electrons of silicon is left out; at this wavelength it would change $|F|^2$ by roughly 3 to 10%, depending on the line and on the sign of $l$. The quoted widths hold $|F|^2$ fixed across each line. Replacing the atoms by Si⁺ and C⁻ changes $|F|^2$ by at most 1.2% at these lines, but this does not measure the effect of bonding, which can change $|F|^2$ by several per cent.

Some other neglected effects were sized with rough inputs. Thermal motion (mean square displacement $3\times10^{-5}$ nm² along each axis) weakens the line at $l=1/2$ by 0.5% relative to that at $l=0$. A 0.2% change of spacing at each fault shifts the $l=1/2$ line by about 0.25% of its width; the 0.54% in the numerical output assumes that the line follows the mean spacing, which overestimates the shift about twofold. If the beams enter and leave at equal angles to the surface, multiple scattering would lower that peak by 0.4% in a perfect film, and absorption removes about 1%; both losses are larger at shallower angles. The multiple-scattering loss is about 1.3% at $l=1/4$, and the line at $l=0$, which has no axial component, is reached only at grazing angles or in transmission. A resolution of 0.01° in the exit angle, at fixed incidence, amounts to 3% of the width. Faults that end inside the coherent area are not covered by these estimates.

This fault density describes severely disordered material; device-grade 4H epilayers have far fewer faults. They also usually remain on a 4H substrate, whereas the model layer has been parted from it. The substrate's lines fall at nearly the same positions. Even 400 perfect bilayers of it, added without interference, would raise the $l=1/2$ peak from 38.7 to about 264 in the same units, nearly sevenfold. The widths found here therefore apply to the mean over many independent domains, in a separated layer or in free crystallites, with faults of the assumed kind, which add or remove a bilayer of the 4H pattern; slip faults broaden the lines almost equally. A single coherent domain gives a speckled pattern with narrower peaks. The full set of values is in the numerical output.

## Computed values

```
largest error against all 2048 ten-layer paths: 2.0e-14
2H weights at l=k/2: k=0: 0.2500, k=1: 0.7500
3C weights at l=k/3: k=2: 1.0000
4H weights at l=k/4: k=0: 0.0625, k=1: 0.1875, k=2: 0.5625, k=3: 0.1875
6H weights at l=k/6: k=1: 0.0833, k=2: 0.2500, k=3: 0.3333, k=4: 0.2500, k=5: 0.0833
15R weights at l=k/15: k=2: 0.0794, k=5: 0.1600, k=8: 0.4748, k=11: 0.2651, k=14: 0.0207
4H line areas, eps=1e-4, l=0,1/4,1/2,3/4: 0.06250  0.18750  0.56250  0.18750
largest area error, eps=1e-3 and 1e-4: 3.18e-05  3.18e-06
pi*FWHM/eps at eps=0.002, l=0,1/4,1/2: 1.5030  1.0020  0.5010
2H share in fault-free limit of memory-three 6H rule: 0.2500
inputs: a=0.308 nm, bilayer spacing=0.252 nm, wavelength=0.154 nm
inputs: N=400 bilayers, eps=0.05; thickness=100.8 nm
mean distance between faults: 5.04 nm
Three values below refer to l = 0, 1/4, 1/2
eigenvalue moduli: 0.92401  0.94868  0.97401
correlation lengths (nm): 3.19  4.78  9.57
line positions in film (l): 0.00000  0.25012  0.50000
film peak heights I/(N|F|^2): 1.548  6.805  38.731
infinite-crystal heights at nominal l: 1.596  7.140  42.789
perfect-film heights N*w: 25.0  75.0  225.0
film FWHM in l: 0.02633  0.01770  0.00931
infinite-crystal formula FWHM in l: 0.02517  0.01677  0.00838
film FWHM (1/nm): 0.6566  0.4413  0.2321
Monte Carlo mean, 4000 crystals: 1.562  6.730  38.974
Monte Carlo standard error: 0.024  0.105  0.509
transfer-matrix mean at same l: 1.548  6.804  38.731
single-crystal relative scatter at l=1/2: 0.826
independent domains for 1% scatter: 6820
scattering vector length (1/nm): 23.56  24.37  26.65
f_Si (electrons): 9.922  9.792  9.451
f_C (electrons): 3.763  3.670  3.421
|F|^2 (electrons^2): 187.27  136.85  55.30
|F|^2 times film height (electrons^2): 289.9  931.3  2141.7
change of |F|^2 for Si+ C- (%): 0.75  0.67  1.20
rough inputs: u^2=3e-05 nm^2, spacing change at fault=0.2 %
rough inputs: absorption length=70 um, resolution=0.01 deg
thermal loss at l=1/2 relative to l=0: 0.47 %
spacing-induced shift / FWHM at l=1/2: 0.54 %
multiple-scattering loss, perfect film, l=1/2: 0.40 %
absorption over path t/sin(angle): 0.94 %
angular resolution / FWHM at l=1/2: 3.07 %
```
